# Elastic trap-assisted tunnelling through a uniform barrier: the mid-barrier optimum: a numerical check

```python
"""
Result under test: elastic two-step tunnelling through a flat barrier via a
resonant short-range trap at distance a from the source has the rate
    R(a) = (phi/hbar) sqrt(T) / cosh(2 kappa (a - d/2)),
so the mid-barrier trap is fastest and its rate is (phi/hbar) sqrt(T).
phi: barrier top minus electron energy; kappa: decay constant in the barrier;
d: thickness; T: direct transmission at the same energy.
Internal units: eV, nm, s; masses in free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import j0

HBAR = sc.hbar / sc.e                                # eV s
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18         # hbar^2/(2 m0), eV nm^2
V0, E0, D = 3.1, 0.1, 3.0                            # eV, eV, nm
MB, ME, MT = 0.5, 0.9, 0.2                           # oxide, normal, transverse
BIAS, TEMP = 0.1, 300.0                              # V, K
PHI = V0 - E0
KAPPA = np.sqrt(MB * PHI / H2)


# ---------- derived formulas ----------
def interface_factor(energy, depth, mb=MB):
    r = np.sqrt(energy / ME) / np.sqrt(depth / mb)
    return 4 * r / (1 + r**2)


def direct_formula(d, mb=MB):
    kap = np.sqrt(mb * PHI / H2)
    return interface_factor(E0, PHI, mb)**2 * np.exp(-2 * kap * d)


def escape_formula(distance):
    g = interface_factor(E0, PHI)
    return 2 * PHI / HBAR * g * np.exp(-2 * KAPPA * distance)


def peak_formula(d, mb=MB):
    return PHI / HBAR * np.sqrt(direct_formula(d, mb))


def two_step_formula(a, d):
    return peak_formula(d) / np.cosh(2 * KAPPA * (a - d / 2))


# ---------- exact wave matching, with or without the delta trap ----------
def incoming_amplitude(energy, a, d, trap_kappa):
    """Incident amplitude needed for unit transmitted amplitude."""
    k = np.sqrt(ME * energy / H2 + 0j)
    kap = np.sqrt(MB * (V0 - energy) / H2 + 0j)

    def back(psi, u, length):                        # u = psi'/mass
        c, s = np.cosh(kap * length), np.sinh(kap * length)
        return psi * c - MB * u / kap * s, u * c - kap / MB * psi * s

    psi, u = back(1.0, 1j * k / ME, d - a)
    u = u + 2 * trap_kappa / MB * psi
    psi, u = back(psi, u, a)
    return (psi + u * ME / (1j * k)) / 2


def direct_exact(energy, d):
    return 1 / abs(incoming_amplitude(energy, d / 2, d, 0.0))**2


def resonance(a, d):
    """Complex energy at which there is outgoing flux without incident wave."""
    z, h = E0 + 0j, 1e-6
    for _ in range(10):
        slope = (incoming_amplitude(z + h, a, d, KAPPA)
                 - incoming_amplitude(z - h, a, d, KAPPA)) / (2 * h)
        z = z - incoming_amplitude(z, a, d, KAPPA) / slope
    return z


def coherent_rate(a, d, n=400):
    """Transmission integrated over the resonance, over 2 pi hbar."""
    z = resonance(a, d)
    half = -z.imag
    theta = (np.arange(n) + 0.5) * np.pi / n - np.pi / 2
    energy = z.real + half * np.tan(theta)
    trans = 1 / abs(incoming_amplitude(energy, a, d, KAPPA))**2
    integral = np.sum(trans * half / np.cos(theta)**2) * np.pi / n
    return integral / (2 * np.pi * HBAR)


t_exact = direct_exact(E0, D)
assert abs(t_exact / direct_formula(D) - 1) < 1e-7
positions = np.linspace(0.9, 2.1, 25)
exact_rates = np.array([coherent_rate(a, D) for a in positions])
widths = np.array([-2 * resonance(a, D).imag / HBAR for a in positions])
width_formula = escape_formula(positions) + escape_formula(D - positions)
width_error = np.max(abs(widths / width_formula - 1))
rate_error = np.max(abs(exact_rates / two_step_formula(positions, D) - 1))
assert width_error < 2e-3
assert rate_error < 5e-3
assert np.argmax(exact_rates) == 12                  # the midpoint of the grid
exact_peak = coherent_rate(D / 2, D)
assert abs(exact_peak / (PHI / HBAR * np.sqrt(t_exact)) - 1) < 1e-3
thick = np.array([2.0, 2.5, 3.0, 3.5])
log_t = np.log([direct_exact(E0, d) for d in thick])
power = np.polyfit(log_t, np.log([coherent_rate(d / 2, d) for d in thick]), 1)[0]
assert abs(power - 0.5) < 1e-3

# width of the peak and equivalent layer, from the rate curve itself
fwhm = np.arccosh(2) / KAPPA
assert abs(coherent_rate(D / 2 + fwhm / 2, D) / exact_peak - 0.5) < 2e-3
layer = np.pi / (2 * KAPPA)
area = quad(lambda a: two_step_formula(a, D), 0, D, points=[D / 2])[0]
assert abs(area / peak_formula(D) / layer - 1) < 1e-5


# ---------- master equation for the trap occupation ----------
def steady_current(nl, nr, fl, fr, spins):
    fill, empty = nl * fl + nr * fr, nl * (1 - fl) + nr * (1 - fr)
    m = np.zeros((spins + 2, spins + 1))
    m[0, 0] = -spins * fill
    m[0, 1:] = empty
    for s in range(1, spins + 1):
        m[s, 0], m[s, s] = fill, -empty
    m[-1, :] = 1                                     # probabilities add to one
    rhs = np.zeros(spins + 2)
    rhs[-1] = 1
    p = np.linalg.lstsq(m, rhs, rcond=None)[0]
    return nl * (fl * spins * p[0] - (1 - fl) * p[1:].sum())


assert abs(steady_current(2.0, 0.7, 0.8, 0.3, 1) - 1.4 / 2.7 * 0.5) < 1e-12


def spin_rate(shift):                                # in units of nu at midpoint
    x = 2 * KAPPA * shift
    return steady_current(np.exp(-x), np.exp(x), 1.0, 0.0, 2)


best = minimize_scalar(lambda s: -spin_rate(s), bounds=(-0.2, 0.2),
                       method="bounded", options={"xatol": 1e-8})
spin_shift, spin_gain = best.x, -best.fun / 0.5
assert abs(spin_shift - np.log(2) / (4 * KAPPA)) < 1e-5
assert abs(spin_gain - np.sqrt(2)) < 1e-8
skew = minimize_scalar(                              # unequal electrode prefactors
    lambda s: -steady_current(3 * np.exp(-2 * KAPPA * s),
                              np.exp(2 * KAPPA * s), 1.0, 0.0, 1),
    bounds=(-0.3, 0.3), method="bounded", options={"xatol": 1e-8}).x
assert abs(skew - np.log(3) / (4 * KAPPA)) < 1e-5

# ---------- neglected effects for the example ----------
kt = sc.k * TEMP / sc.e
f_source = 1 / (1 + np.exp(-BIAS / 2 / kt))
f_drain = 1 / (1 + np.exp(BIAS / 2 / kt))
thermal = f_source - f_drain


def tilted_rate(a):
    """Slowly varying barrier: local decay constant, exact interface factors."""
    def depth(x):
        return PHI - BIAS * x / D

    def action(x1, x2):
        return quad(lambda x: np.sqrt(MB * depth(x) / H2), x1, x2)[0]

    front = 2 * depth(a) / HBAR
    nl = front * interface_factor(E0, PHI) * np.exp(-2 * action(0, a))
    nr = (front * interface_factor(E0 + BIAS, PHI - BIAS)
          * np.exp(-2 * action(a, D)))
    return nl * nr / (nl + nr)


tilt = minimize_scalar(lambda a: -tilted_rate(a) / peak_formula(D),
                       bounds=(1.2, 1.8), method="bounded",
                       options={"xatol": 1e-7})

EPS = 2.2                                            # rough optical permittivity
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9    # eV nm


def image_energy(x):
    n = np.arange(3000)[:, None]
    terms = 1 / (n * D + x) + 1 / ((n + 1) * D - x) - 2 / ((n + 1) * D)
    return -coulomb / (4 * EPS) * terms.sum(axis=0)


image_mid = image_energy(np.array([D / 2]))[0]
assert abs(image_mid / (-coulomb * np.log(2) / (EPS * D)) - 1) < 1e-3
xs = (np.arange(1500) + 0.5) * D / 1500
lowered = np.maximum(PHI + image_energy(xs), 0)
image_gain = np.exp(KAPPA * D - np.sum(np.sqrt(MB * lowered / H2)) * D / 1500)
light_mass = 0.4
mass_gain = peak_formula(D, light_mass) / peak_formula(D)

# point-like trap in three dimensions, transverse momentum q conserved
q_test, a_test = 1.0, 1.5
plane = quad(lambda p: p * j0(q_test * p) * np.exp(-KAPPA * (
    np.hypot(p, a_test) - a_test)) / np.hypot(p, a_test), 0, 12, limit=200)[0]
kq_test = np.hypot(KAPPA, q_test)
assert abs(plane / (np.exp(-(kq_test - KAPPA) * a_test) / kq_test) - 1) < 1e-6


def escape_3d(a):
    q_max = np.sqrt(MT * E0 / H2)

    def integrand(q):
        kz = np.sqrt(max(ME * (E0 - H2 * q**2 / MT) / H2, 0.0))
        kq = np.hypot(KAPPA, q)
        r = (kz / ME) / (kq / MB)
        speed = 2 * H2 * kz / (ME * HBAR)
        return (q * KAPPA / kq**2 * 4 / (1 + r**2) * speed
                * np.exp(-2 * (kq - KAPPA) * a))

    return quad(integrand, 0, q_max)[0] * np.exp(-2 * KAPPA * a)


def rate_3d(a, d):
    nl, nr = escape_3d(a), escape_3d(d - a)
    return nl * nr / (nl + nr)


rates_3d = np.array([rate_3d(a, D) for a in positions])
assert np.argmax(rates_3d) == 12
peak_3d = rate_3d(D / 2, D)
power_3d = np.polyfit(log_t, np.log([rate_3d(d / 2, d) for d in thick]), 1)[0]

# chance that a trap transition leaves the phonon number unchanged
RELAX, PHONON, SIZE = 1.0, 0.06, 160                 # eV, eV, basis size
huang_rhys = RELAX / PHONON
lower = np.diag(np.sqrt(np.arange(1, SIZE)), 1)
overlap = expm(np.sqrt(huang_rhys) * (lower.T - lower))
cold = overlap[0, 0]**2
assert abs(cold / np.exp(-huang_rhys) - 1) < 1e-4
levels = np.arange(40)
weights = np.exp(-levels * PHONON / kt)
warm = np.sum(weights * np.diag(overlap)[:40]**2) / weights.sum()

# direct tunnelling of one transverse channel in the bias window
direct_rate = quad(lambda e: direct_exact(e, D) / t_exact, E0 - BIAS / 2,
                   E0 + BIAS / 2)[0] * t_exact / (2 * np.pi * HBAR)
peak = peak_formula(D)

print(f"oxide thickness d                    {D:.1f} nm")
print(f"barrier above electrode band edge    {V0:.1f} eV")
print(f"electron energy above band edge      {E0:.1f} eV")
print(f"barrier above electron phi           {PHI:.1f} eV")
print(f"oxide mass                           {MB:.1f} m0")
print(f"electrode mass, normal               {ME:.1f} m0")
print(f"electrode mass, transverse           {MT:.1f} m0")
print(f"bias                                 {BIAS:.1f} V")
print(f"temperature                          {TEMP:.0f} K")
print(f"decay constant kappa                 {KAPPA:.3f} 1/nm")
print(f"kappa d                              {KAPPA * D:.2f}")
print(f"interface factor G                   {interface_factor(E0, PHI):.4f}")
print(f"direct transmission T                {direct_formula(D):.3e}")
print(f"sqrt(T)                              {np.sqrt(direct_formula(D)):.3e}")
print(f"phi/hbar                             {PHI / HBAR:.3e} 1/s")
print(f"escape rate to one side, midpoint    {escape_formula(D / 2):.3e} 1/s")
print(f"peak two-step rate, formula          {peak:.4e} 1/s")
print(f"peak two-step rate, exact waves      {exact_peak:.4e} 1/s")
print(f"current through one trap             {sc.e * peak * 1e12:.3f} pA")
print(f"rate for trap at 1.2 nm              {two_step_formula(1.2, D):.3e} 1/s")
print(f"same, exact waves                    {coherent_rate(1.2, D):.3e} 1/s")
print(f"full width at half maximum           {fwhm:.3f} nm")
print(f"equivalent layer thickness           {layer:.3f} nm")
print(f"fitted power of T, exact waves       {power:.5f}")
print(f"largest error of escape rates        {width_error:.1e}")
print(f"largest error of two-step rates      {rate_error:.1e}")
print(f"direct rate, one channel             {direct_rate:.3e} 1/s")
print(f"trap rate / direct channel rate      {peak / direct_rate:.2e}")
print(f"oxide field                          {BIAS / D * 10:.2f} MV/cm")
print(f"tilted barrier: best position        {tilt.x:.3f} nm")
print(f"tilted barrier: rate factor          {-tilt.fun:.3f}")
print(f"thermal factor f_L - f_R             {thermal:.3f}")
print(f"spin: shift of best position         {spin_shift:.4f} nm")
print(f"spin: rate factor                    {spin_gain:.4f}")
print(f"optical permittivity, relative       {EPS:.1f}")
print(f"image energy at midpoint             {image_mid:.3f} eV")
print(f"image lowering: exponential factor   {image_gain:.2f}")
print(f"lighter oxide mass tried             {light_mass:.1f} m0")
print(f"lighter oxide mass: rate factor      {mass_gain:.2f}")
print(f"3D point trap: peak rate             {peak_3d:.3e} 1/s")
print(f"3D point trap: rate factor           {peak_3d / peak:.2e}")
print(f"3D point trap: fitted power of T     {power_3d:.4f}")
print(f"lattice relaxation energy            {RELAX:.1f} eV")
print(f"phonon energy                        {PHONON:.2f} eV")
print(f"relaxation / phonon energy           {huang_rhys:.1f}")
print(f"elastic weight, cold lattice         {cold:.2e}")
print(f"elastic weight, 300 K                {warm:.2e}")
print("success")
```

Output:

```
oxide thickness d                    3.0 nm
barrier above electrode band edge    3.1 eV
electron energy above band edge      0.1 eV
barrier above electron phi           3.0 eV
oxide mass                           0.5 m0
electrode mass, normal               0.9 m0
electrode mass, transverse           0.2 m0
bias                                 0.1 V
temperature                          300 K
decay constant kappa                 6.275 1/nm
kappa d                              18.82
interface factor G                   0.5344
direct transmission T                1.276e-17
sqrt(T)                              3.572e-09
phi/hbar                             4.558e+15 1/s
escape rate to one side, midpoint    3.256e+07 1/s
peak two-step rate, formula          1.6278e+07 1/s
peak two-step rate, exact waves      1.6278e+07 1/s
current through one trap             2.608 pA
rate for trap at 1.2 nm              7.541e+05 1/s
same, exact waves                    7.540e+05 1/s
full width at half maximum           0.210 nm
equivalent layer thickness           0.250 nm
fitted power of T, exact waves       0.49998
largest error of escape rates        5.9e-04
largest error of two-step rates      7.3e-04
direct rate, one channel             3.298e-04 1/s
trap rate / direct channel rate      4.94e+10
oxide field                          0.33 MV/cm
tilted barrier: best position        1.480 nm
tilted barrier: rate factor          1.368
thermal factor f_L - f_R             0.747
spin: shift of best position         0.0276 nm
spin: rate factor                    1.4142
optical permittivity, relative       2.2
image energy at midpoint             -0.151 eV
image lowering: exponential factor   7.30
lighter oxide mass tried             0.4 m0
lighter oxide mass: rate factor      6.55
3D point trap: peak rate             6.899e+04 1/s
3D point trap: rate factor           4.24e-03
3D point trap: fitted power of T     0.5013
lattice relaxation energy            1.0 eV
phonon energy                        0.06 eV
relaxation / phonon energy           16.7
elastic weight, cold lattice         5.78e-08
elastic weight, 300 K                1.95e-05
success
```
